**Copper's collision broadening and the semiclassical conductivity**

The program finds a collision broadening \(\hbar/\tau\) of 26.5 meV for free-electron copper at 293 K, against \(k_BT=25.2\) meV, and \(k_Fl=532\). Here \(\tau\) is the collision time, \(k_F\) the Fermi wavenumber and \(l\) the mean free path. It integrates the conductivity of Lorentzian-broadened states numerically and asserts that the result returns the input conductivity within \(5\times10^{-5}\), for both the free mass and a band mass of 1.3. It also asserts the closed energy factor at three scattering strengths, and the expansion in \(1/k_Fl\) and \(k_BT/E_F\) for six combinations of width and temperature. With a width constant in energy and the carrier density of the unbroadened states, the output shows a departure of 1.2% from the semiclassical value when the width is 100 times \(k_BT\). Interference, which is left out, would change the conductivity by more than this. Further assertions compare the spectral half width with a time integral, the phonon factor with quadrature, and the thin-film conductivity with random free flights. For a 20 nm film with diffuse surfaces, the effective \(k_Fl\) is 281.

## Numerical check

```python
# Result under test: in room-temperature copper hbar/tau is close to kT,
# yet the conductivity stays semiclassical because kF*l is much larger than 1.
# At fixed chemical potential, with constant spectral half width G = hbar/(2 tau),
#   sigma/sigma_B = 1 + 3/(8 (kF l)^2) + (pi^2/8) (kT/EF)^2 + higher orders.
# sigma_B = n e^2 tau/m, with n the density without broadening;
# kF, EF, vF: Fermi wavenumber, energy, velocity;
# l = vF tau: mean free path; A: Lorentzian spectral function of a state.
# Scattering is quasi-elastic and isotropic, so ladder vertex corrections vanish.
import math
import numpy as np
from scipy.integrate import quad
from scipy.constants import hbar, e, m_e, k as k_B

# Inputs: rough typical values for copper and for an interconnect
lattice = 0.361e-9            # m, fcc cube edge, four atoms per cube
resistivity = 1.68e-8         # ohm m at room temperature
temperature = 293.0           # K
film_width = 20e-9            # m
current_density = 2e10        # A/m^2
hot_temperature = 373.0       # K
resistivity_slope = 0.004     # 1/K, relative to room temperature
band_mass_ratio = 1.3
debye_temperature = 340.0     # K
meV = 1e-3 * e

density = 4 / lattice**3
k_fermi = (3 * math.pi**2 * density)**(1 / 3)


def drude_set(rho, mass):
    """Fermi energy, Fermi velocity, collision time, mean free path."""
    velocity = hbar * k_fermi / mass
    tau = mass / (density * e**2 * rho)
    return 0.5 * mass * velocity**2, velocity, tau, velocity * tau


def energy_conductivity(energy, half_width, mass):
    """Spectral conductivity at one energy, integrated over all k."""
    def integrand(theta):
        # band energy = energy + half_width*tan(theta)
        band = max(energy + half_width * math.tan(theta), 0.0)
        k = math.sqrt(2 * mass * band) / hbar
        speed = hbar * k / mass
        spectral_sq = math.cos(theta)**2 / (math.pi**2 * half_width)
        return k * mass / hbar**2 * speed**2 / 3 * spectral_sq
    low = -math.atan(energy / half_width)
    value = quad(integrand, low, math.pi / 2, epsabs=0,
                 epsrel=1e-9, limit=200)[0]
    return 2 * math.pi * hbar * e**2 * value / (2 * math.pi**2)


nodes, weights = np.polynomial.legendre.leggauss(160)


def thermal_conductivity_integral(mu, half_width, kT, mass):
    """Electrical conductivity averaged with minus the Fermi slope."""
    total = 0.0
    for x, w in zip(40 * nodes, 40 * weights):
        slope = 0.25 / math.cosh(x / 2)**2
        total += w * slope * energy_conductivity(mu + x * kT, half_width, mass)
    return total


def boltzmann(half_width, mass):
    return density * e**2 * hbar / (2 * half_width) / mass


E_F, v_F, tau, mfp = drude_set(resistivity, m_e)
broadening = hbar / tau
kT = k_B * temperature
kfl = k_fermi * mfp
assert 25 < broadening / meV < 27.5
assert 0.9 < broadening / kT < 1.15
assert 520 < kfl < 540

# Full width of the line: time integral of the decaying amplitude, unit tau
peak = quad(lambda t: math.exp(-t / 2), 0, 80)[0]
half = quad(lambda t: math.cos(t / 2) * math.exp(-t / 2), 0, 80)[0]
assert abs(half / peak - 0.5) < 1e-7

# Exact energy factor against the k integral, strong and weak scattering
for strength in (3.0, 30.0, kfl):
    g = 1 / strength
    z = 1 + 1j * g
    exact = (z**1.5).real + 1.5 * g * (z**0.5).imag
    direct = energy_conductivity(E_F, g * E_F, m_e) / boltzmann(g * E_F, m_e)
    assert abs(direct - exact) < 2e-8

# The broadened-state integral must return the input conductivity,
# for the free mass and for the band mass
sigma_free = thermal_conductivity_integral(E_F, broadening / 2, kT, m_e)
assert abs(sigma_free * resistivity - 1) < 5e-5
mass_b = band_mass_ratio * m_e
E_b, v_b, tau_b, mfp_b = drude_set(resistivity, mass_b)
sigma_band = thermal_conductivity_integral(E_b, hbar / tau_b / 2, kT, mass_b)
assert abs(sigma_band * resistivity - 1) < 5e-5
assert abs(k_fermi * mfp_b / kfl - 1) < 1e-10

# Vary the width at fixed T, then T at fixed width
cases = [(r * kT, kT) for r in (0.1, 1.0, 10.0, 100.0)]
cases += [(broadening, s * kT) for s in (0.1, 3.0)]
table = []
for width, thermal in cases:
    K = 2 * E_F / width
    t = thermal / E_F
    ratio = thermal_conductivity_integral(E_F, width / 2, thermal, m_e)
    ratio /= boltzmann(width / 2, m_e)
    predicted = 3 / (8 * K**2) + math.pi**2 / 8 * t**2
    assert abs(ratio - 1 - predicted) < 0.1 / K**4 + 2 * t**4 + 2e-8
    table.append((width / thermal, thermal / k_B, K, ratio - 1, predicted))

# Phonon absorption: occupied initial and empty final electron states
x_debye = debye_temperature / temperature


def fermi(x):
    return 0.5 * (1 - math.tanh(x / 2))


bose = 1 / math.expm1(x_debye)
window = quad(lambda x: fermi(x) * (1 - fermi(x + x_debye)), -50, 50,
              points=[-x_debye, 0], limit=200)[0]
phonon_factor = x_debye**2 * bose * (bose + 1)
assert abs(x_debye * bose * window - phonon_factor) < 1e-7

# Film with diffuse surfaces: angular integral against random free flights
kappa = film_width / mfp
film_ratio = quad(lambda u: 1.5 * (1 - u * u)
                  * (1 + u / kappa * math.expm1(-kappa / u)), 0, 1)[0]
rng = np.random.default_rng(7)
count = 2_000_000
cosine = 1 - rng.random(count)
to_wall = film_width * rng.random(count) / cosine
flight = np.minimum(rng.exponential(mfp, count), to_wall)
sampled = 1.5 * np.mean((1 - cosine**2) * flight) / mfp
assert abs(sampled - film_ratio) < 4e-3

# Hard-wall subbands of the same film at fixed Fermi energy
subbands = int(k_fermi * film_width / math.pi)
k_n = math.pi * np.arange(1, subbands + 1) / film_width
levels = (hbar * k_n)**2 / (2 * m_e)
sheet = np.sum(k_fermi**2 - k_n**2) / (2 * math.pi)
sheet_change = sheet / (density * film_width) - 1
spacing = levels[-1] - levels[-2]

# Hot operation and field heating
rho_hot = resistivity * (1 + resistivity_slope * (hot_temperature - temperature))
_, _, tau_hot, mfp_hot = drude_set(rho_hot, m_e)
field = resistivity * current_density
field_gain = e * field * mfp
assert field_gain < 0.01 * kT and kfl * film_ratio > 100

print("INPUTS (rough typical values)")
print(f"lattice constant: {lattice*1e9:.3f} nm")
print(f"resistivity: {resistivity*1e8:.2f} microohm cm")
print(f"temperature: {temperature:.0f} K")
print("BULK COPPER")
print(f"electron density: {density*1e-6:.3e} cm^-3")
print(f"Fermi wavenumber: {k_fermi*1e-9:.2f} nm^-1")
print(f"Fermi energy: {E_F/e:.2f} eV")
print(f"Fermi velocity: {v_F:.3e} m/s")
print(f"collision time: {tau*1e15:.1f} fs")
print(f"mean free path: {mfp*1e9:.1f} nm")
print(f"broadening hbar/tau (full width): {broadening/meV:.1f} meV")
print(f"half width: {broadening/2/meV:.1f} meV")
print(f"kT: {kT/meV:.1f} meV")
print(f"broadening / kT: {broadening/kT:.2f}")
print(f"broadening / Fermi energy: {broadening/E_F:.5f}")
print(f"kF l: {kfl:.0f}")
print(f"mean free path / Fermi wavelength: {kfl/(2*math.pi):.0f}")
print(f"momentum blur 1/l: {1e-9/mfp:.4f} nm^-1")
print(f"thermal shell kT/(hbar vF): {kT/(hbar*v_F)*1e-9:.4f} nm^-1")
print(f"conductivity integral * resistivity - 1: {sigma_free*resistivity-1:.2e}")
print(f"broadening part 3/(8 (kF l)^2): {3/(8*kfl**2):.2e}")
print(f"thermal part (pi^2/8)(kT/EF)^2: {math.pi**2/8*(kT/E_F)**2:.2e}")
print("SCAN: width/kT, T (K), kF l, computed and predicted sigma/sigma_B - 1")
for row in table:
    print("{:7.2f} {:6.0f} {:8.1f} {:.3e} {:.3e}".format(*row))
print("NEGLECTED EFFECTS AND INTERCONNECT CONDITIONS")
print(f"small parameter squared, 1/(kF l)^2: {1/kfl**2:.1e}")
print(f"band mass: {band_mass_ratio:.1f} electron masses (rough)")
print(f"broadening with band mass: {hbar/tau_b/meV:.1f} meV")
print(f"kF l with band mass: {k_fermi*mfp_b:.0f}")
print(f"Debye temperature: {debye_temperature:.0f} K (rough)")
print(f"Debye phonon energy: {k_B*debye_temperature/meV:.1f} meV")
print(f"phonon factor relative to classical: {phonon_factor:.3f}")
print(f"film thickness: {film_width*1e9:.0f} nm")
print(f"film / bulk conductivity, diffuse: {film_ratio:.3f}")
print(f"film / bulk conductivity, random flights: {sampled:.3f}")
print(f"film effective broadening: {broadening/film_ratio/meV:.1f} meV")
print(f"film effective kF l: {kfl*film_ratio:.0f}")
print(f"occupied subbands, hard walls: {subbands}")
print(f"top subband spacing: {spacing/meV:.0f} meV")
print(f"sheet density change from hard walls: {100*sheet_change:.2f} %")
print(f"hot temperature: {hot_temperature:.0f} K")
print(f"resistivity slope: {resistivity_slope:.3f} per K (rough)")
print(f"hot resistivity: {rho_hot*1e8:.2f} microohm cm")
print(f"hot broadening: {hbar/tau_hot/meV:.1f} meV")
print(f"hot kT: {k_B*hot_temperature/meV:.1f} meV")
print(f"hot kF l: {k_fermi*mfp_hot:.0f}")
print(f"current density: {current_density*1e-10:.0f} MA/cm^2")
print(f"field in line: {field*1e-2:.2f} V/cm")
print(f"energy gained per free path: {field_gain/meV:.4f} meV")
print("no test failed")
```

Printed output:

```
INPUTS (rough typical values)
lattice constant: 0.361 nm
resistivity: 1.68 microohm cm
temperature: 293 K
BULK COPPER
electron density: 8.502e+22 cm^-3
Fermi wavenumber: 13.60 nm^-1
Fermi energy: 7.05 eV
Fermi velocity: 1.575e+06 m/s
collision time: 24.8 fs
mean free path: 39.1 nm
broadening hbar/tau (full width): 26.5 meV
half width: 13.2 meV
kT: 25.2 meV
broadening / kT: 1.05
broadening / Fermi energy: 0.00376
kF l: 532
mean free path / Fermi wavelength: 85
momentum blur 1/l: 0.0256 nm^-1
thermal shell kT/(hbar vF): 0.0244 nm^-1
conductivity integral * resistivity - 1: 1.71e-05
broadening part 3/(8 (kF l)^2): 1.32e-06
thermal part (pi^2/8)(kT/EF)^2: 1.58e-05
SCAN: width/kT, T (K), kF l, computed and predicted sigma/sigma_B - 1
   0.10    293   5584.9 1.583e-05 1.583e-05
   1.00    293    558.5 1.702e-05 1.702e-05
  10.00    293     55.8 1.360e-04 1.360e-04
 100.00    293      5.6 1.197e-02 1.204e-02
  10.49     29    532.2 1.481e-06 1.482e-06
   0.35    879    532.2 1.437e-04 1.437e-04
NEGLECTED EFFECTS AND INTERCONNECT CONDITIONS
small parameter squared, 1/(kF l)^2: 3.5e-06
band mass: 1.3 electron masses (rough)
broadening with band mass: 20.4 meV
kF l with band mass: 532
Debye temperature: 340 K (rough)
Debye phonon energy: 29.3 meV
phonon factor relative to classical: 0.895
film thickness: 20 nm
film / bulk conductivity, diffuse: 0.527
film / bulk conductivity, random flights: 0.526
film effective broadening: 50.3 meV
film effective kF l: 281
occupied subbands, hard walls: 86
top subband spacing: 161 meV
sheet density change from hard walls: -0.86 %
hot temperature: 373 K
resistivity slope: 0.004 per K (rough)
hot resistivity: 2.22 microohm cm
hot broadening: 35.0 meV
hot kT: 32.1 meV
hot kF l: 403
current density: 2 MA/cm^2
field in line: 3.36 V/cm
energy gained per free path: 0.0131 meV
no test failed
```
